# Integrated diffusivity for the growth of a nearly stoichiometric layer: a program that tests the result

```python
"""Integrated diffusivity of a nearly stoichiometric product layer.

Result under test: a layer of composition N_beta growing between end phases
N_left and N_right obeys width^2 = 2 k t with
    k = D_int (N_right-N_left) / [(N_beta-N_left)(N_right-N_beta)],
    D_int = integral of the interdiffusion coefficient D over the narrow range.
N is the mole fraction of B.  D is defined by the frame-independent flux
    N_A J_B - N_B J_A = -(D/V) dN/dx,  V = volume per mole of atoms.
D_int keeps a finite, nonzero value for a vanishing range if the component
mobilities and the chemical-potential interval across the layer do so too.
For an oxide M(1-delta)O, B is oxygen and p is the oxygen pressure.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, identity
from scipy.sparse.linalg import spsolve


def limit_factor(n_left, n_beta, n_right):
    """k / D_int in the limit of zero composition range."""
    return (n_right - n_left) / ((n_beta - n_left) * (n_right - n_beta))


def similarity_factor(n_left, n_low, n_high, n_right, shape):
    """k / D_int with finite range; shape(s) = D*range/D_int, s in [0,1]."""
    span = n_high - n_low
    middle = 0.5 * (n_low + n_high)
    width = np.sqrt(2 * limit_factor(n_left, middle, n_right))
    guess = -width * (n_right - middle) / (n_right - n_left)

    def integrate(eta_left):
        start = [eta_left, -(n_low - n_left) * eta_left / 2]
        result = solve_ivp(
            lambda s, y: [shape(s) / y[1], -0.5 * span * y[0]],
            (0, 1), start, method="DOP853", rtol=1e-11, atol=1e-12)
        assert result.success
        return result.y[:, -1]

    def mismatch(eta_left):
        eta_right, flux = integrate(eta_left)
        return flux - (n_right - n_high) * eta_right / 2

    eta_left = brentq(mismatch, 1.4 * guess, 0.7 * guess, xtol=1e-13)
    return (integrate(eta_left)[0] - eta_left) ** 2 / 2


# Frame algebra with a composition-dependent molar volume.
n, a, b, c, diff = sp.symbols("n a b c diff", positive=True)
volume = a + b * n + c * n**2
partial_a = volume - n * sp.diff(volume, n)
partial_b = volume + (1 - n) * sp.diff(volume, n)
flux_a = -diff * sp.diff((1 - n) / volume, n)
flux_b = -diff * sp.diff(n / volume, n)
assert sp.simplify(partial_a * flux_a + partial_b * flux_b) == 0
assert sp.simplify((1 - n) * flux_b - n * flux_a + diff / volume) == 0

# Laboratory-frame conservation of both elements with unequal volumes.
n_left, n_beta, n_right = 0.1, 0.3, 0.9
k_limit = limit_factor(n_left, n_beta, n_right)


def concentrations(fraction, molar_volume):
    return np.array([1 - fraction, fraction]) / molar_volume


for v_left, v_beta, v_right in [(1.0, 1.7, 2.9), (3.1, 0.8, 1.2)]:
    c_left = concentrations(n_left, v_left)
    c_beta = concentrations(n_beta, v_beta)
    c_right = concentrations(n_right, v_right)
    # Unknowns: two interface speeds, right-phase speed, fluxes of A and B.
    matrix = np.zeros((5, 5))
    matrix[0:2, 0] = c_beta - c_left
    matrix[0:2, 3:5] = -np.eye(2)
    matrix[2:4, 1] = c_right - c_beta
    matrix[2:4, 2] = -c_right
    matrix[2:4, 3:5] = np.eye(2)
    matrix[4, 3:5] = [-n_beta, 1 - n_beta]
    speeds = np.linalg.solve(matrix, [0, 0, 0, 0, -1 / v_beta])
    assert abs((speeds[1] - speeds[0]) / k_limit - 1) < 1e-11

# Finite composition range: the limiting law must be approached linearly.
def sloping(s):
    return 1.6 - 1.2 * s


ranges = np.array([0.02, 0.002, 0.0002])
range_errors = np.array([
    similarity_factor(n_left, n_beta - r / 2, n_beta + r / 2,
                      n_right, sloping) / k_limit - 1 for r in ranges])
assert abs(range_errors[-1]) < 1e-3
assert 9 < range_errors[1] / range_errors[2] < 11

# Conservation law on a fixed grid, with no interface law imposed.
sim_range, dx = 0.05, 0.01
low, high = n_beta - sim_range / 2, n_beta + sim_range / 2
profile = np.where(np.arange(170) < 115, n_left, n_right).astype(float)
dt = 0.4 * dx**2 * sim_range / 1.6
steps = int(0.075 / dt)
for _ in range(steps):
    s = np.minimum(np.maximum((profile - low) / sim_range, 0), 1)
    potential = s * (1.6 - 0.6 * s)
    transfer = (potential[1:] - potential[:-1]) * (dt / dx**2)
    profile[:-1] += transfer
    profile[1:] -= transfer
layer_fraction = np.ones_like(profile)
left_cells, right_cells = profile < low, profile > high
layer_fraction[left_cells] = (profile[left_cells] - n_left) / (low - n_left)
layer_fraction[right_cells] = ((n_right - profile[right_cells])
                               / (n_right - high))
k_grid = (dx * layer_fraction.sum()) ** 2 / (2 * steps * dt)
k_similarity = similarity_factor(n_left, low, high, n_right, sloping)
# The moving edge is located only to a fraction of a grid cell.
assert abs(k_grid / k_similarity - 1) < 0.03

# Common tangents to pure end members; energies are in units of RT.
formation, center, mobility_a, mobility_b = -10.0, 0.4, 1.0, 0.2
expected_dint = ((1 - center) * mobility_b + center * mobility_a) * -formation
thermo_rows = []
for curvature in (1e3, 1e4, 1e5):
    def energy(x):
        return formation + curvature * (x - center) ** 2 / 2

    def slope(x):
        return curvature * (x - center)

    def mu_a(x):
        return energy(x) - x * slope(x)

    def mu_b(x):
        return energy(x) + (1 - x) * slope(x)

    edge_a = brentq(mu_a, center - 0.2, center, xtol=1e-14)
    edge_b = brentq(mu_b, center, center + 0.2, xtol=1e-14)

    def interdiffusion(x, h=1e-5):
        grad_a = (mu_a(x + h) - mu_a(x - h)) / (2 * h)
        grad_b = (mu_b(x + h) - mu_b(x - h)) / (2 * h)
        return x * (1 - x) * (mobility_b * grad_b - mobility_a * grad_a)

    integral = quad(interdiffusion, edge_a, edge_b)[0]
    span = edge_b - edge_a
    thermo_rows.append((curvature, span, integral / span, integral))
assert abs(thermo_rows[-1][3] / expected_dint - 1) < 2e-3
assert 90 < thermo_rows[-1][2] / thermo_rows[0][2] < 110
predicted_span = -formation / (1e5 * center * (1 - center))
assert abs(thermo_rows[-1][1] / predicted_span - 1) < 2e-3

# Model oxide: round inputs in the rough regime of hot nickel oxidation.
temperature = 1300.0             # K
p_inner, p_outer = 1e-7, 100.0    # Torr
delta_outer = 1e-4
d_metal_outer = 1e-11            # cm2/s, mobility diffusivity
duration = 10 * 3600.0           # s
cation_density = 5.5e22          # cm-3
d_vacancy = d_metal_outer / delta_outer
mass_action = 4 * delta_outer**3 / np.sqrt(p_outer)


def vacancy_fraction(log_p):
    target = mass_action * np.exp(log_p / 2)
    # Solve for the scaled root, since the fractions themselves are small.
    scaled = brentq(lambda y: 4 * y**3 - target / delta_outer**3,
                    0, 10, xtol=1e-14)
    return scaled * delta_outer


log_inner, log_outer = np.log(p_inner), np.log(p_outer)
delta_inner = vacancy_fraction(log_inner)
d_int = quad(lambda u: d_vacancy * vacancy_fraction(u) / 8,
             log_inner, log_outer, epsabs=1e-20, epsrel=1e-9)[0]
k_oxide = limit_factor(0, 0.5, 1) * d_int
thickness = np.sqrt(2 * k_oxide * duration)
d_metal_inner = d_vacancy * delta_inner
assert abs(k_oxide / (3 * (d_metal_outer - d_metal_inner)) - 1) < 1e-7


def electrodiffusion(d_v, d_h):
    """Flux per negative gradient: charge -2 vacancies, charge +1 holes."""
    # Unknowns J_v, J_h, field*v; v gradient -1, neutral h = 2v, no current.
    matrix = np.array([[1, 0, 2 * d_v], [0, 1, -2 * d_h], [-2, 1, 0]])
    return np.linalg.solve(matrix, [d_v, 2 * d_h, 0])[0]


assert abs(electrodiffusion(1.0, 5.0) - 15 / 7) < 1e-12
h = 1e-3
d_delta = (vacancy_fraction(log_outer + h)
           - vacancy_fraction(log_outer - h)) / (2 * h)
d_chemical = d_vacancy * delta_outer / (2 * d_delta)
assert abs(d_chemical / (d_vacancy * electrodiffusion(1, 1e9)) - 1) < 1e-5


def oxygen_fraction(delta):
    return 1 / (2 - delta)


n_inner, n_outer = oxygen_fraction(delta_inner), oxygen_fraction(delta_outer)
composition_range = n_outer - n_inner
# Replacing mole fraction by delta/4 neglects relative terms of order delta.
assert abs(d_chemical * composition_range / d_int - 1) < 2e-4
metal_flux = cation_density * k_oxide / thickness
gradient_flux = (cation_density * d_chemical
                 * (delta_outer - delta_inner) / thickness)
assert abs(metal_flux / gradient_flux - 1) < 1e-5
storage_error = similarity_factor(
    0, n_inner, n_outer, 1, lambda s: 1.0) / limit_factor(0, 0.5, 1) - 1
assert abs(storage_error) < 1e-4

# Two different ways to make the oxide more stoichiometric.
limit_rows = []
for outer in (1e-2, 1e-3, 1e-4, 1e-5):
    inner = outer * delta_inner / delta_outer
    lo, hi = oxygen_fraction(inner), oxygen_fraction(outer)
    factor = similarity_factor(0, lo, hi, 1, lambda s: 1.0)
    d_fixed_metal = 3 * d_metal_outer / outer
    w_metal = np.sqrt(2 * factor * d_fixed_metal * (hi - lo) * duration)
    w_vacancy = np.sqrt(2 * factor * d_chemical * (hi - lo) * duration)
    limit_rows.append((outer, hi - lo, d_fixed_metal,
                       w_metal * 1e4, w_vacancy * 1e4))
assert abs(limit_rows[-1][3] / limit_rows[0][3] - 1) < 0.01
assert abs(limit_rows[-1][4] / limit_rows[-2][4] - np.sqrt(0.1)) < 1e-3


def fcc_correlation(extent):
    """Tracer correlation factor from an absorbing vacancy walk."""
    grid = range(-extent, extent + 1)
    sites = [(x, y, z) for x in grid for y in grid for z in grid
             if (x + y + z) % 2 == 0 and (x, y, z) != (0, 0, 0)]
    index = {site: i for i, site in enumerate(sites)}
    jumps = [(x, y, z) for x in (-1, 0, 1) for y in (-1, 0, 1)
             for z in (-1, 0, 1) if x*x + y*y + z*z == 2]
    rows, columns = [], []
    source = np.zeros(len(sites))
    for i, site in enumerate(sites):
        for jump in jumps:
            target = tuple(p + q for p, q in zip(site, jump))
            if target in index:
                rows.append(i)
                columns.append(index[target])
            elif target == (0, 0, 0):
                source[i] += (site[0] + site[1]) / 2 / 12
    walk = csr_matrix((np.full(len(rows), 1 / 12), (rows, columns)),
                      shape=(len(sites), len(sites)))
    answer = spsolve((identity(len(sites)) - walk).tocsc(), source)
    cosine = answer[index[(-1, -1, 0)]]
    return (1 + cosine) / (1 - cosine)


correlation_small, correlation = fcc_correlation(6), fcc_correlation(9)
assert abs(correlation - correlation_small) < 2e-3

# Sizes of neglected effects; auxiliary inputs are rough assumptions.
thermal_ev = const.k * temperature / const.e
hole_mobility = 0.1              # cm2/Vs
d_hole = hole_mobility * thermal_ev
hole_error = 1 - electrodiffusion(d_vacancy, d_hole) / (3 * d_vacancy)
d_oxygen = 1e-15                # cm2/s
oxygen_error = 0.5 * d_oxygen * (log_outer - log_inner) / k_oxide
gb_width, grain_size, gb_ratio = 1.0, 5000.0, 1000.0  # nm, nm, ratio
gb_error = 2 * gb_width / grain_size * gb_ratio
k_single = quad(lambda u: 0.5 * d_metal_outer
                * np.exp((u - log_outer) / 4), log_inner, log_outer,
                epsabs=1e-20)[0]
charge_error = k_single / k_oxide - 1
permittivity = 12.0


def screening_nm(delta):
    weighted_density = 6 * delta * cation_density * 1e6
    return 1e9 * np.sqrt(permittivity * const.epsilon_0 * const.k
                         * temperature / (const.e**2 * weighted_density))


activation, temperature_error = 2.0, 10.0  # eV, K
kelvin_factor = np.exp(activation * const.e / const.k
                       * (1 / temperature
                          - 1 / (temperature + temperature_error)))

print("GENERAL TESTS (dimensionless; D_int = 1 for growth)")
print(f"N_left, N_beta, N_right: {n_left}, {n_beta}, {n_right}")
print(f"k in zero-range limit: {k_limit:.5f}")
for width, error in zip(ranges, range_errors):
    print(f"range {width:.4f}: relative error of k {error:.3e}")
print(f"range {sim_range}: k from grid {k_grid:.4f}, "
      f"similarity {k_similarity:.4f}")
print(f"formation energy/RT {formation}, N_beta {center}, "
      f"D_A {mobility_a}, D_B {mobility_b}")
for curvature, span, mean_d, integral in thermo_rows:
    print(f"curvature {curvature:.0e}: range {span:.4e}, "
          f"mean D {mean_d:.4e}, D_int {integral:.5f}")
print(f"D_int from formation energy: {expected_dint:.5f}")
print("MODEL OXIDE")
print(f"temperature: {temperature:.0f} K; time: {duration/3600:.0f} h")
print(f"inner, outer oxygen pressure: {p_inner:.1e}, {p_outer:.1f} Torr")
print(f"inner, outer vacancy fraction: {delta_inner:.4e}, {delta_outer:.4e}")
print(f"inner, outer metal diffusivity: {d_metal_inner:.4e}, "
      f"{d_metal_outer:.4e} cm2/s")
print(f"vacancy diffusivity: {d_vacancy:.3e} cm2/s")
print(f"interdiffusion coefficient D: {d_chemical:.3e} cm2/s")
print(f"range in oxygen mole fraction: {composition_range:.4e}")
print(f"integrated diffusivity: {d_int:.4e} cm2/s")
print(f"parabolic constant k: {k_oxide:.4e} cm2/s")
print(f"oxide thickness: {thickness*1e4:.3f} um = {thickness*1e7:.0f} nm")
print(f"cation density: {cation_density:.2e} cm-3")
print(f"metal flux at final time: {metal_flux:.4e} cm-2 s-1")
print("LIMITS: outer delta; range; D at fixed D_M (cm2/s);")
print("        thickness at fixed D_M; thickness at fixed D_V (um)")
for row in limit_rows:
    print(f"{row[0]:.0e}; {row[1]:.3e}; {row[2]:.3e}; "
          f"{row[3]:.3f}; {row[4]:.3f}")
print("NEGLECTED EFFECTS (rough auxiliary inputs)")
print(f"finite composition range, relative change of k: {storage_error:.2e}")
print(f"hole mobility {hole_mobility} cm2/Vs: "
      f"relative decrease of k {hole_error:.2e}")
print(f"oxygen diffusivity {d_oxygen:.1e} cm2/s: "
      f"relative increase of k {oxygen_error:.2e}")
print(f"grain boundary width {gb_width:.0f} nm, grain {grain_size:.0f} nm, "
      f"diffusivity ratio {gb_ratio:.0f}")
print(f"grain boundaries, relative increase of k: {gb_error:.2f}")
print(f"singly charged vacancies, relative change of k: {charge_error:.3f}")
print(f"relative permittivity {permittivity}: screening length inner, outer "
      f"{screening_nm(delta_inner):.2f}, {screening_nm(delta_outer):.2f} nm")
print(f"activation {activation} eV, temperature +{temperature_error:.0f} K: "
      f"k multiplied by {kelvin_factor:.3f}")
print(f"fcc tracer correlation factor: {correlation:.3f}")
print(f"k multiplier if input D_M is a tracer value: {1/correlation:.3f}")
print("all tests passed")
```

Printed output:

```
GENERAL TESTS (dimensionless; D_int = 1 for growth)
N_left, N_beta, N_right: 0.1, 0.3, 0.9
k in zero-range limit: 6.66667
range 0.0200: relative error of k 2.823e-02
range 0.0020: relative error of k 2.738e-03
range 0.0002: relative error of k 2.730e-04
range 0.05: k from grid 7.1614, similarity 7.1632
formation energy/RT -10.0, N_beta 0.4, D_A 1.0, D_B 0.2
curvature 1e+03: range 4.2739e-02, mean D 1.2342e+02, D_int 5.27478
curvature 1e+04: range 4.1768e-03, mean D 1.2468e+03, D_int 5.20750
curvature 1e+05: range 4.1677e-04, mean D 1.2479e+04, D_int 5.20075
D_int from formation energy: 5.20000
MODEL OXIDE
temperature: 1300 K; time: 10 h
inner, outer oxygen pressure: 1.0e-07, 100.0 Torr
inner, outer vacancy fraction: 3.1623e-06, 1.0000e-04
inner, outer metal diffusivity: 3.1623e-13, 1.0000e-11 cm2/s
vacancy diffusivity: 1.000e-07 cm2/s
interdiffusion coefficient D: 3.000e-07 cm2/s
range in oxygen mole fraction: 2.4211e-05
integrated diffusivity: 7.2628e-12 cm2/s
parabolic constant k: 2.9051e-11 cm2/s
oxide thickness: 14.463 um = 14463 nm
cation density: 5.50e+22 cm-3
metal flux at final time: 1.1048e+15 cm-2 s-1
LIMITS: outer delta; range; D at fixed D_M (cm2/s);
        thickness at fixed D_M; thickness at fixed D_V (um)
1e-02; 2.433e-03; 3.000e-09; 14.512; 145.120
1e-03; 2.422e-04; 3.000e-08; 14.468; 45.751
1e-04; 2.421e-05; 3.000e-07; 14.463; 14.463
1e-05; 2.421e-06; 3.000e-06; 14.463; 4.574
NEGLECTED EFFECTS (rough auxiliary inputs)
finite composition range, relative change of k: 1.61e-05
hole mobility 0.1 cm2/Vs: relative decrease of k 1.79e-05
oxygen diffusivity 1.0e-15 cm2/s: relative increase of k 3.57e-04
grain boundary width 1 nm, grain 5000 nm, diffusivity ratio 1000
grain boundaries, relative increase of k: 0.40
singly charged vacancies, relative change of k: -0.315
relative permittivity 12.0: screening length inner, outer 8.44, 1.50 nm
activation 2.0 eV, temperature +10 K: k multiplied by 1.146
fcc tracer correlation factor: 0.782
k multiplier if input D_M is a tracer value: 1.279
all tests passed
```
